**RPA image energy of an atom in a periodic box**

For a spherical atom in a cubic cell of volume V = L³, the spurious direct RPA correlation energy is −C₆S₆/(2V²) with converged q sampling, where C₆ is the dispersion coefficient and S₆ = Σ′|n|⁻⁶. At Γ alone with the q→0 head kept, S₆ is replaced by 16π²/9. With the head omitted, the leading error is A/V, where A = 2ħ∫(α₀′−α′)dω and α₀′, α′ are the non-interacting and RPA polarizability volumes. The program asserts these laws against RPA energies of a two-electron harmonic model atom, computed from reciprocal-lattice sums in boxes of 1, 1.5 and 2 nm; the full-sampling coefficient is asserted to 1.5 % against the dipole transitions alone, and the V⁻² exponent against the full model. It also asserts the mode-sum energy against a frequency integral with an explicit plane-wave response matrix, and the approximate L⁻² decay of the higher-multipole correction relative to the dipole-only shift. At L = 1 nm the output gives −0.129 meV with full sampling, −0.252 meV at Γ with the head, and +26.5 meV without it. A leading error of 1 meV needs a box edge of 2.98 nm without the head, but 0.70 nm by the C₆ law with full sampling.

## Check in Python

```python
"""
Spurious RPA correlation energy of a spherical atom in a cubic box, V = L^3.
Results under test (alpha' = alpha/(4 pi eps0), a polarizability volume):
  full q sampling:     dE = -C6*S6/(2 V^2), S6 = sum' |n|^-6
  Gamma, head kept:    dE = -C6*(16 pi^2/9)/(2 V^2)
  Gamma, head omitted: dE = (2 hbar/V) integral(alpha0'-alpha') d omega + O(V^-2)
C6 = (3 hbar/pi) integral alpha'^2 d omega; alpha0' is non-interacting and
alpha' is the RPA value. The model atom has two electrons in an isotropic
harmonic well of length a, with excitations to oscillator shells one and two.
Energies are in eV, lengths in nm; frequency variables are hbar*omega in eV.
"""
from collections import Counter
from itertools import combinations_with_replacement
from math import factorial
import numpy as np
from scipy import constants as sc

a = 0.1
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
level_spacing = sc.hbar**2 / (sc.m_e * (a * 1e-9)**2) / sc.e
gaps = level_spacing * np.array([1.0] * 3 + [2.0] * 6)
momentum_cutoff = 9.0 / a


def transition_densities(q):
    """Fourier transforms <excited|exp(-i q.r)|ground> for both shells."""
    x, y, z = (-1j * q * a / np.sqrt(2)).T
    gaussian = np.exp(-np.sum(q*q, axis=1) * a*a / 4)
    columns = [x, y, z, x*x/np.sqrt(2), y*y/np.sqrt(2), z*z/np.sqrt(2),
               x*y, y*z, z*x]
    return np.array(columns).T * gaussian[:, None]


def coulomb_matrix(q, weights):
    rho = transition_densities(q)
    kernel = weights * 4 * np.pi * coulomb / np.sum(q*q, axis=1)
    return rho.conj().T @ (kernel[:, None] * rho)


def reciprocal_points(L, fractional_q=(0, 0, 0), cutoff=momentum_cutoff):
    nmax = int(np.ceil(cutoff * L / (2*np.pi))) + 1
    n = np.arange(-nmax, nmax + 1)
    grid = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    q = 2*np.pi/L * (grid + np.array(fractional_q))
    q2 = np.sum(q*q, axis=1)
    return q[(q2 > 1e-20) & (q2 < cutoff**2)]


def box_matrix(L, fractional_q=(0, 0, 0)):
    q = reciprocal_points(L, fractional_q)
    return coulomb_matrix(q, np.full(len(q), 1/L**3))


def rpa_energy(K, size=9):
    """Direct RPA energy from mode energies; closed-shell spin included."""
    D = gaps[:size]
    K = K[:size, :size]
    root = np.sqrt(D)
    modes2 = np.linalg.eigvalsh(np.diag(D*D) + 4*root[:, None]*K*root)
    return 0.5 * (np.sum(np.sqrt(modes2)) - D.sum() - 2*np.trace(K).real)


def isolated_matrix():
    r, wr = np.polynomial.legendre.leggauss(100)
    r, wr = (r + 1)*momentum_cutoff/2, wr*momentum_cutoff/2
    c, wc = np.polynomial.legendre.leggauss(8)
    phi = np.arange(12)*2*np.pi/12
    R, C, P = np.meshgrid(r, c, phi, indexing="ij")
    S = np.sqrt(1 - C*C)
    q = np.array([R*S*np.cos(P), R*S*np.sin(P), R*C]).reshape(3, -1).T
    w = (wr*r*r)[:, None, None]*wc[None, :, None]*np.ones(12)*2*np.pi/12
    return coulomb_matrix(q, w.ravel()/(2*np.pi)**3)


def sampled_shifts(L, mesh):
    """Average over a shifted cubic mesh; cubic symmetry reduces the points."""
    values = (np.arange(mesh//2) + 0.5)/mesh
    total, count = np.zeros(2), 0
    for point in combinations_with_replacement(values, 3):
        multiplicity = factorial(3)
        for repeats in Counter(point).values():
            multiplicity //= factorial(repeats)
        K = box_matrix(L, point)
        total += multiplicity*np.array([rpa_energy(K), rpa_energy(K, 3)])
        count += multiplicity
    return total/count - np.array([E_iso, E_iso_dipole])


def add_head(K, L, direction):
    direction = np.array(direction, float)
    direction /= np.linalg.norm(direction)
    result = K.copy()
    result[:3, :3] += (4*np.pi*coulomb*a*a/2/L**3
                       * np.outer(direction, direction))
    return result


K_iso = isolated_matrix()
E_iso, E_iso_dipole = rpa_energy(K_iso), rpa_energy(K_iso, 3)
K_dipole = K_iso[2, 2].real
K_formula = coulomb/(3*np.sqrt(2*np.pi)*a)
assert abs(K_dipole/K_formula - 1) < 1e-10

# Imaginary-frequency polarizabilities from the matrix response equation.
theta, weight = np.polynomial.legendre.leggauss(80)
theta, weight = (theta + 1)*np.pi/4, weight*np.pi/4
frequency = level_spacing*np.tan(theta)
weight = weight*level_spacing/np.cos(theta)**2
dipole = np.zeros(9)
dipole[2] = a/np.sqrt(2)


def polarizability(w, K):
    root = np.sqrt(gaps)
    matrix = np.diag(gaps**2 + w*w) + 4*root[:, None]*K*root
    source = root*dipole
    return (4*coulomb*source @ np.linalg.solve(matrix, source)).real


alpha0 = np.array([polarizability(w, np.zeros((9, 9))) for w in frequency])
alpha = np.array([polarizability(w, K_iso) for w in frequency])
head_coefficient = 2*np.sum(weight*(alpha0 - alpha))
C6 = 3/np.pi*np.sum(weight*alpha**2)
fluctuation0 = np.sum(weight*alpha0)/(np.pi*coulomb)
fluctuation = np.sum(weight*alpha)/(np.pi*coulomb)
mode_energy = np.sqrt(level_spacing**2 + 4*level_spacing*K_dipole)
alpha_static0 = polarizability(0, np.zeros((9, 9)))
alpha_static = polarizability(0, K_iso)
assert abs(fluctuation0/a**2 - 1) < 1e-9  # two independent Gaussian electrons
assert abs(fluctuation/(a*a*level_spacing/mode_energy) - 1) < 1e-9
assert abs(C6/(0.75*mode_energy*alpha_static**2) - 1) < 1e-9
assert abs(head_coefficient/(2*np.pi*coulomb*(fluctuation0-fluctuation))-1) < 1e-9

# Explicit plane-wave response matrix tests the transition-space mode sum.
test_L = 0.6
test_q = reciprocal_points(test_L, cutoff=4.5/a)
test_K = coulomb_matrix(test_q, np.full(len(test_q), 1/test_L**3))
rho = transition_densities(test_q)
scaled = rho*np.sqrt(4*np.pi*coulomb/np.sum(test_q**2, axis=1)/test_L**3)[:, None]
theta2, weight2 = np.polynomial.legendre.leggauss(32)
theta2, weight2 = (theta2 + 1)*np.pi/4, weight2*np.pi/4
E_planewave = 0.0
for angle, dw in zip(theta2, weight2):
    w = level_spacing*np.tan(angle)
    minus_chi_v = (scaled*(4*gaps/(gaps**2 + w*w))) @ scaled.conj().T
    logdet = np.linalg.slogdet(np.eye(len(test_q)) + minus_chi_v)[1]
    E_planewave += (dw*level_spacing/np.cos(angle)**2/(2*np.pi)
                    * (logdet - np.trace(minus_chi_v).real))
E_modes = rpa_energy(test_K)
assert abs(E_planewave - E_modes) < 1e-7


def lattice_sum(radius):
    n = np.arange(-radius, radius + 1)
    r2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
    selected = r2[(r2 > 0) & (r2 <= radius**2)].astype(float)
    return np.sum(selected**-3) + 4*np.pi/(3*radius**3)


S6 = lattice_sum(60)
assert abs(S6 - lattice_sum(40)) < 2e-4
gamma_sum = 16*np.pi**2/9

lengths = [1.0, 1.5, 2.0]
sampled, dipole_only, kept, omitted = [], [], [], []
for L in lengths:
    full_shift, dipole_shift = sampled_shifts(L, 8)
    sampled.append(full_shift)
    dipole_only.append(dipole_shift)
    K_gamma = box_matrix(L)
    omitted.append(rpa_energy(K_gamma) - E_iso)
    kept_axis = rpa_energy(add_head(K_gamma, L, (0, 0, 1))) - E_iso
    kept_diagonal = rpa_energy(add_head(K_gamma, L, (1, 1, 1))) - E_iso
    assert abs(kept_axis - kept_diagonal) < 1e-10
    kept.append(kept_axis)
    law = -C6*S6/(2*L**6)
    assert abs(dipole_shift/law - 1) < 0.015
    assert abs(kept_axis/(-C6*gamma_sum/(2*L**6)) - 1) < 0.02
    assert abs(omitted[-1]/(head_coefficient/L**3) - 1) < 0.01
    second_order = -C6/12*(16*np.pi**2/3)/L**6
    residual = omitted[-1] - head_coefficient/L**3
    assert abs(residual/second_order - 1) < 0.02

mesh_check = sampled_shifts(1.0, 6)[0]
assert abs(mesh_check/sampled[0] - 1) < 0.005
multipole_excess = np.array(sampled)/np.array(dipole_only) - 1
excess_power = -np.log(multipole_excess[2]/multipole_excess[1])/np.log(2/1.5)
assert 1.85 < excess_power < 2.3
volume_power_full = np.log(sampled[2]/sampled[1])/np.log((2/1.5)**3)
volume_power_head = np.log(omitted[2]/omitted[1])/np.log((2/1.5)**3)
assert abs(volume_power_full + 2) < 0.05
assert abs(volume_power_head + 1) < 0.01

V1, V2 = lengths[0]**3, lengths[1]**3
extrapolated_error = (V2*omitted[1] - V1*omitted[0])/(V2 - V1)
extrapolation_formula = C6/12*(16*np.pi**2/3)/(V1*V2)
assert abs(extrapolated_error/extrapolation_formula - 1) < 0.03

target = 1e-3
L_head = (head_coefficient/target)**(1/3)
L_c6 = (C6*S6/(2*target))**(1/6)
actual_head = rpa_energy(box_matrix(L_head)) - E_iso
actual_c6 = sampled_shifts(L_c6, 8)[0]
assert abs(actual_head/target - 1) < 0.02
assert abs(actual_c6/(-target) - 1) < 0.15

print(f"oscillator length a = {a:.3f} nm")
print(f"e^2/(4 pi eps0) = {coulomb:.6f} eV nm")
print(f"first excitation energy without interaction = {level_spacing:.5f} eV")
print(f"dipole Coulomb self-energy K = {K_dipole:.5f} eV")
print(f"RPA dipole excitation energy = {mode_energy:.5f} eV")
print(f"isolated model RPA correlation energy = {E_iso:.6f} eV")
print(f"static alpha0' = {alpha_static0:.6e} nm^3")
print(f"static RPA alpha' = {alpha_static:.6e} nm^3")
print(f"non-interacting <d_z^2>/e^2 = {fluctuation0:.6e} nm^2")
print(f"RPA <d_z^2>/e^2 = {fluctuation:.6e} nm^2")
print(f"C6 = {C6:.6e} eV nm^6")
print(f"simple-cubic S6 = {S6:.5f} (dimensionless)")
print(f"Gamma replacement for S6 = {gamma_sum:.5f} (dimensionless)")
print(f"Gamma/full coefficient ratio = {gamma_sum/S6:.4f} (dimensionless)")
print(f"omitted-head coefficient = {head_coefficient:.6e} eV nm^3")
print(f"full-sampling V^-2 coefficient = {-C6*S6/2:.6e} eV nm^6")
for i, L in enumerate(lengths):
    print(f"L = {L:.1f} nm: C6-law shift = {-1e3*C6*S6/(2*L**6):.6f} meV")
    print(f"  full-q RPA shift = {1e3*sampled[i]:.6f} meV")
    print(f"  dipole-only full-q shift = {1e3*dipole_only[i]:.6f} meV")
    print(f"  higher-multipole excess = {100*multipole_excess[i]:.3f} percent")
    print(f"  Gamma shift, head kept = {1e3*kept[i]:.6f} meV")
    print(f"  first-order omitted-head shift = {1e3*head_coefficient/L**3:.5f} meV")
    print(f"  Gamma RPA shift, head omitted = {1e3*omitted[i]:.5f} meV")
print(f"multipole excess power of 1/L, 1.5 to 2 nm = {excess_power:.3f}")
print(f"full-q volume exponent, 1.5 to 2 nm = {volume_power_full:.4f}")
print(f"omitted-head volume exponent, 1.5 to 2 nm = {volume_power_head:.4f}")
print(f"error after 1 and 1.5 nm extrapolation = {1e3*extrapolated_error:.5f} meV")
print(f"target error magnitude = {1e3*target:.1f} meV")
print(f"box edge from omitted-head law = {L_head:.4f} nm")
print(f"RPA omitted-head shift at that edge = {1e3*actual_head:.5f} meV")
print(f"box edge from C6 law = {L_c6:.4f} nm")
print(f"full-q RPA shift at that edge = {1e3*actual_c6:.5f} meV")
print(f"plane-wave minus mode-sum test energy = {E_planewave-E_modes:.2e} eV")
print("checks complete")
```

It prints:

```
oscillator length a = 0.100 nm
e^2/(4 pi eps0) = 1.439965 eV nm
first excitation energy without interaction = 7.61996 eV
dipole Coulomb self-energy K = 1.91488 eV
RPA dipole excitation energy = 10.79023 eV
isolated model RPA correlation energy = -1.204639 eV
static alpha0' = 3.779452e-03 nm^3
static RPA alpha' = 1.884836e-03 nm^3
non-interacting <d_z^2>/e^2 = 1.000000e-02 nm^2
RPA <d_z^2>/e^2 = 7.061913e-03 nm^2
C6 = 2.875008e-05 eV nm^6
simple-cubic S6 = 8.40192 (dimensionless)
Gamma replacement for S6 = 17.54596 (dimensionless)
Gamma/full coefficient ratio = 2.0883 (dimensionless)
omitted-head coefficient = 2.658253e-02 eV nm^3
full-sampling V^-2 coefficient = -1.207780e-04 eV nm^6
L = 1.0 nm: C6-law shift = -0.120778 meV
  full-q RPA shift = -0.128583 meV
  dipole-only full-q shift = -0.120448 meV
  higher-multipole excess = 6.754 percent
  Gamma shift, head kept = -0.251961 meV
  first-order omitted-head shift = 26.58253 meV
  Gamma RPA shift, head omitted = 26.45520 meV
L = 1.5 nm: C6-law shift = -0.010603 meV
  full-q RPA shift = -0.010902 meV
  dipole-only full-q shift = -0.010590 meV
  higher-multipole excess = 2.942 percent
  Gamma shift, head kept = -0.022130 meV
  first-order omitted-head shift = 7.87631 meV
  Gamma RPA shift, head omitted = 7.86521 meV
L = 2.0 nm: C6-law shift = -0.001887 meV
  full-q RPA shift = -0.001917 meV
  dipole-only full-q shift = -0.001886 meV
  higher-multipole excess = 1.644 percent
  Gamma shift, head kept = -0.003940 meV
  first-order omitted-head shift = 3.32282 meV
  Gamma RPA shift, head omitted = 3.32084 meV
multipole excess power of 1/L, 1.5 to 2 nm = 2.024
full-q volume exponent, 1.5 to 2 nm = -2.0143
omitted-head volume exponent, 1.5 to 2 nm = -0.9991
error after 1 and 1.5 nm extrapolation = 0.03784 meV
target error magnitude = 1.0 meV
box edge from omitted-head law = 2.9845 nm
RPA omitted-head shift at that edge = 0.99982 meV
box edge from C6 law = 0.7031 nm
full-q RPA shift at that edge = -1.13415 meV
plane-wave minus mode-sum test energy = 6.63e-12 eV
checks complete
```
